# Landé factor and Zeeman to Paschen–Back diagonalisation of a 2P term: test program

```python
# Result under test: a 2P term (L=1, S=1/2) in a magnetic field along z,
#   H = zeta L.S + b (Lz + g Sz),   b = (Bohr magneton) * B = B/2 in Hartree units.
# (1) Inside a level J > 0 a vector operator V acts as <V.J>/(J(J+1)) times J,
#     which gives the Lande factor g_J.
# (2) For M = +-3/2:  E = zeta/2 +- b (1 + g/2).
#     For M = +-1/2:  E = -zeta/4 + M b +- R/2,
#     R^2 = (zeta/2 + 2 M k b)^2 + 2 zeta^2,  k = g - 1.
# Delta = 3 zeta/2 is the zero-field splitting. Energies are in microhartree.
# The reference side is built from angular momentum matrices and diagonalised.
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.optimize import brentq, minimize_scalar


def spin_matrices(j):
    m = j - np.arange(int(round(2 * j)) + 1)
    plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)])


def product_space(orbital, spin):
    one_l, one_s = np.eye(orbital.shape[1]), np.eye(spin.shape[1])
    return (np.array([np.kron(a, one_s) for a in orbital]),
            np.array([np.kron(one_l, a) for a in spin]))


def comm(a, b):
    return a @ b - b @ a


def dot(u, v):
    return sum(u[i] @ v[i] for i in range(3))


def lande(J, L, S, g):
    jj, ll, ss = J * (J + 1), L * (L + 1), S * (S + 1)
    return ((jj + ll - ss) + g * (jj + ss - ll)) / (2 * jj)


g_e = -pc["electron g factor"][0]

# Double-commutator identity and projection onto J, for several terms
for L, S in [(1, 0.5), (2, 1.5), (1, 1), (3, 0.5)]:
    Lv, Sv = product_space(spin_matrices(L), spin_matrices(S))
    Jv = Lv + Sv
    J2 = dot(Jv, Jv)
    for V in (Lv, Sv):
        VJ = dot(V, Jv)
        for i in range(3):
            left = comm(J2, comm(J2, V[i]))
            right = 2 * (J2 @ V[i] + V[i] @ J2) - 4 * VJ @ Jv[i]
            assert np.allclose(left, right, atol=1e-10)
            assert np.allclose(comm(J2, V[i]), 2 * V[i] + 2j * (
                V[(i + 1) % 3] @ Jv[(i + 2) % 3]
                - V[(i + 2) % 3] @ Jv[(i + 1) % 3]), atol=1e-10)
    values, vectors = np.linalg.eigh(J2)
    for J in np.arange(abs(L - S), L + S + 0.1):
        if J == 0:
            continue
        P = vectors[:, abs(values - J * (J + 1)) < 1e-8]
        assert P.shape[1] == int(round(2 * J + 1))
        for i in range(3):
            moment = P.conj().T @ (Lv[i] + g_e * Sv[i]) @ P
            assert np.allclose(moment, lande(J, L, S, g_e)
                               * (P.conj().T @ Jv[i] @ P), atol=1e-10)

# 2P term: Cartesian p orbitals (L_i)_jk = -i eps_ijk, times spin 1/2
p_orbital = np.zeros((3, 3, 3), complex)
for i, j, n in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    p_orbital[i, j, n], p_orbital[i, n, j] = -1j, 1j
Lp, Sp = product_space(p_orbital, spin_matrices(0.5))
Jp = Lp + Sp
LS = dot(Lp, Sp)
jz_values, jz_vectors = np.linalg.eigh(Jp[2])


def diagonalise(M, b, zeta, g):
    """Energies (ascending) and <Sz> from the matrix restricted to Jz = M."""
    P = jz_vectors[:, abs(jz_values - M) < 1e-8]
    H = zeta * LS + b * (Lp[2] + g * Sp[2])
    energy, c = np.linalg.eigh(P.conj().T @ H @ P)
    states = P @ c
    sz = np.einsum("ai,ab,bi->i", states.conj(), Sp[2], states).real
    return energy, sz


def root_R(M, b, zeta, g):
    return np.sqrt((zeta / 2 + 2 * M * (g - 1) * b) ** 2 + 2 * zeta ** 2)


def closed_form(M, b, zeta, g):
    if abs(M) > 1:
        return np.array([zeta / 2 + np.sign(M) * b * (1 + g / 2)])
    R = root_R(M, b, zeta, g)
    return -zeta / 4 + M * b + np.array([-R / 2, R / 2])


# All six roots against the full 6 by 6 spectrum, and spin in each block
for zeta_t in (2.0, -1.3):
    for g_t in (2.0, g_e, 2.7):
        for b_t in (0.0, 0.3, 1.0, 3.7, 40.0):
            H = zeta_t * LS + b_t * (Lp[2] + g_t * Sp[2])
            roots = np.concatenate([closed_form(M, b_t, zeta_t, g_t)
                                    for M in (-1.5, -0.5, 0.5, 1.5)])
            assert np.allclose(np.linalg.eigvalsh(H), np.sort(roots), atol=1e-10)
            for M in (-0.5, 0.5):
                energy, sz = diagonalise(M, b_t, zeta_t, g_t)
                assert np.allclose(energy, closed_form(M, b_t, zeta_t, g_t),
                                   atol=1e-10)
                c2 = ((zeta_t / 2 + 2 * M * (g_t - 1) * b_t)
                      / root_R(M, b_t, zeta_t, g_t))
                assert np.allclose(sz, [-M * c2, M * c2], atol=1e-10)

# Explicit 2 by 2 blocks in the product basis |ML, MS>
p_plus = np.array([-1, -1j, 0]) / np.sqrt(2)
p_minus = np.array([1, -1j, 0]) / np.sqrt(2)
p_zero = np.array([0, 0, 1], complex)
up, down = np.array([1, 0]), np.array([0, 1])


def product_block(sign, b, zeta, g):
    first = np.kron(p_zero, up if sign > 0 else down)
    second = np.kron(p_plus if sign > 0 else p_minus, down if sign > 0 else up)
    basis = np.array([first, second]).T
    H = zeta * LS + b * (Lp[2] + g * Sp[2])
    return basis.conj().T @ H @ basis


for sign in (1, -1):
    z, b_t = 2.0, 0.7
    expected = np.array([[sign * g_e * b_t / 2, z / np.sqrt(2)],
                         [z / np.sqrt(2), -z / 2 + sign * b_t * (1 - g_e / 2)]])
    assert np.allclose(product_block(sign, b_t, z, g_e), expected, atol=1e-12)

# Model parameters
zeta = 2.0
Delta = diagonalise(0.5, 0, zeta, g_e)[0][1] - diagonalise(0.5, 0, zeta, g_e)[0][0]
assert abs(Delta - 1.5 * zeta) < 1e-12
k = g_e - 1
g32, g12 = lande(1.5, 1, 0.5, g_e), lande(0.5, 1, 0.5, g_e)
assert abs(g32 - (2 + g_e) / 3) < 1e-12 and abs(g12 - (4 - g_e) / 3) < 1e-12

# Sz element between the two levels, same M
for M in (0.5, -0.5):
    P = jz_vectors[:, abs(jz_values - M) < 1e-8]
    _, c = np.linalg.eigh(P.conj().T @ LS @ P)
    states = P @ c
    coupling2 = abs(states[:, 0].conj() @ Sp[2] @ states[:, 1]) ** 2
    assert abs(coupling2 - 2 / 9) < 1e-12

# Weak-field slope and curvature by finite differences of the diagonalisation
h = 1e-3 * zeta
for M in (-0.5, 0.5):
    e_minus, e_0, e_plus = [diagonalise(M, x, zeta, g_e)[0] for x in (-h, 0, h)]
    assert np.allclose((e_plus - e_minus) / (2 * h), [M * g12, M * g32], atol=1e-5)
    quadratic = 2 / 9 * k ** 2 / Delta
    assert np.allclose((e_plus + e_minus - 2 * e_0) / (2 * h * h),
                       [-quadratic, quadratic], atol=1e-5)


def paschen_back(ML, MS, b):
    return b * (ML + g_e * MS) + zeta * ML * MS


# Strong-field limit, including the size and sign of its leading error
b_big = 1000 * zeta
for M in (-0.5, 0.5):
    energy, sz = diagonalise(M, b_big, zeta, g_e)
    for n, MS in enumerate((-0.5, 0.5)):
        error = energy[n] - paschen_back(M - MS, MS, b_big)
        predicted = np.sign(MS) * zeta ** 2 / (2 * k * b_big)
        assert abs(error / predicted - 1) < 0.01  # next term is of relative order zeta/b
        assert abs(sz[n] - MS) < 1e-5


def gap(b, M=-0.5):
    return np.diff(diagonalise(M, b, zeta, g_e)[0])[0]


# Smallest gap for M=-1/2 and steady growth for M=+1/2
closest = minimize_scalar(gap, bounds=(0, 3 * zeta), method="bounded",
                          options={"xatol": 1e-9})
assert abs(closest.x - zeta / (2 * k)) < 1e-5  # a flat minimum limits the position
assert abs(closest.fun - np.sqrt(2) * zeta) < 1e-10
assert np.all(np.diff([gap(x, 0.5) for x in np.linspace(0, 10 * zeta, 200)]) > 0)


def crossing(M, g):
    return brentq(lambda b: diagonalise(-1.5, b, zeta, g)[0][0]
                  - diagonalise(M, b, zeta, g)[0][0], 0.1 * zeta, 3 * zeta,
                  xtol=1e-13)


for g_t in (2.0, g_e):
    for M in (0.5, -0.5):
        a, kt = 1 + g_t / 2 + M, g_t - 1
        formula = zeta * (3 * a + M * kt) / (2 * (a * a - kt * kt / 4))
        assert abs(crossing(M, g_t) - formula) < 1e-10
assert abs(crossing(0.5, 2.0) - 2 * zeta / 3) < 1e-10
assert abs(crossing(-0.5, 2.0) - zeta) < 1e-10

# Units and worked numbers
magneton = pc["Bohr magneton"][0] / pc["atomic unit of mag. dipole mom."][0]
assert abs(magneton - 0.5) < 1e-8
tesla = pc["atomic unit of mag. flux density"][0]


def field_tesla(b):
    return b * 1e-6 / magneton * tesla


print("Energies in microhartree (uEh) unless another unit is given")
print(f"zeta = {zeta:.4f} uEh; Delta = {Delta:.4f} uEh")
print(f"Delta = {Delta * pc['Hartree energy in eV'][0]:.3f} microelectronvolt")
print(f"Bohr magneton = {magneton:.6f} atomic units")
print(f"electron g = {g_e:.6f}; k = g-1 = {k:.6f} (dimensionless)")
print(f"g_J: J=3/2 {g32:.6f}; J=1/2 {g12:.6f} (dimensionless)")
print(f"g_J for g=2: J=3/2 {lande(1.5, 1, .5, 2):.6f}; "
      f"J=1/2 {lande(.5, 1, .5, 2):.6f}")
print(f"squared Sz element between levels = {coupling2:.6f} (dimensionless)")

for ratio in (0.1, 1.0, 10.0):
    b = ratio * Delta
    print(f"b/Delta = {ratio:.1f}; b = {b:.4f} uEh; "
          f"B = {b * 1e-6 / magneton:.3e} a.u. = {field_tesla(b):.4f} T")
    print("  J(b=0)   M   ML   MS      full    linear  Pasch-Back   <Sz>")
    for J, M in [(1.5, 1.5), (1.5, 0.5), (1.5, -0.5), (1.5, -1.5),
                 (0.5, 0.5), (0.5, -0.5)]:
        energy, sz = diagonalise(M, b, zeta, g_e)
        n = 1 if (J == 1.5 and abs(M) < 1) else 0
        MS = np.sign(M) / 2 if abs(M) > 1 else (0.5 if J == 1.5 else -0.5)
        centre = zeta / 2 if J == 1.5 else -zeta
        linear = centre + lande(J, 1, 0.5, g_e) * M * b
        print(f"  {J:.1f}   {M:+.1f}  {M - MS:+.0f}  {MS:+.1f}  {energy[n]:9.4f} "
              f"{linear:9.4f} {paschen_back(M - MS, MS, b):9.4f}  {sz[n]:+.4f}")

b = Delta
block = product_block(-1, b, zeta, g_e).real
roots = np.linalg.eigvalsh(block)
print("Block M=-1/2 at b=Delta, basis |0,-1/2>, |-1,+1/2>:")
print(f"  diagonal {block[0, 0]:.4f}, {block[1, 1]:.4f}; "
      f"coupling {block[0, 1]:.4f} uEh")
print(f"  mean {np.trace(block) / 2:.4f}; R {roots[1] - roots[0]:.4f}; "
      f"roots {roots[0]:.4f}, {roots[1]:.4f} uEh")

b = 0.1 * Delta
print(f"Quadratic shift formula at b/Delta=0.1: {2 / 9 * k**2 * b**2 / Delta:.5f} uEh")
for M in (0.5, -0.5):
    error = diagonalise(M, b, zeta, g_e)[0][1] - zeta / 2 - g32 * M * b
    print(f"  full minus linear, J=3/2, M={M:+.1f}: {error:.5f} uEh")
b = 10 * Delta
print(f"Paschen-Back correction formula at b/Delta=10: {zeta**2 / (2 * k * b):.5f} uEh")
for M in (0.5, -0.5):
    error = diagonalise(M, b, zeta, g_e)[0][1] - paschen_back(M - 0.5, 0.5, b)
    print(f"  full minus Paschen-Back, upper root, M={M:+.1f}: {error:.5f} uEh")

print(f"Smallest M=-1/2 gap = {closest.fun:.4f} uEh at b = {closest.x:.4f} uEh, "
      f"B = {field_tesla(closest.x):.4f} T")
for M in (0.5, -0.5):
    bc = crossing(M, g_e)
    print(f"M=-3/2 crosses lower M={M:+.1f} root at b = {bc:.4f} uEh, "
          f"B = {field_tesla(bc):.4f} T")
r2 = 30.0
B_max = 10 * Delta * 1e-6 / magneton
print(f"Diamagnetic bound B^2<r^2>/8, <r^2>={r2:.0f} bohr^2, b/Delta=10: "
      f"{B_max**2 * r2 / 8 * 1e6:.4f} uEh")
print("verified")
```

Output:

```
Energies in microhartree (uEh) unless another unit is given
zeta = 2.0000 uEh; Delta = 3.0000 uEh
Delta = 81.634 microelectronvolt
Bohr magneton = 0.500000 atomic units
electron g = 2.002319; k = g-1 = 1.002319 (dimensionless)
g_J: J=3/2 1.334106; J=1/2 0.665894 (dimensionless)
g_J for g=2: J=3/2 1.333333; J=1/2 0.666667
squared Sz element between levels = 0.222222 (dimensionless)
b/Delta = 0.1; b = 0.3000 uEh; B = 6.000e-07 a.u. = 0.1410 T
  J(b=0)   M   ML   MS      full    linear  Pasch-Back   <Sz>
  1.5   +1.5  +1  +0.5     1.6003    1.6003    1.6003  +0.5000
  1.5   +0.5  +0  +0.5     1.2066    1.2001    0.3003  +0.2089
  1.5   -0.5  -1  +0.5     0.8068    0.7999   -0.9997  -0.1200
  1.5   -1.5  -1  -0.5     0.3997    0.3997    0.3997  -0.5000
  0.5   +0.5  +1  -0.5    -1.9066   -1.9001   -1.0003  -0.2089
  0.5   -0.5  +0  -0.5    -2.1068   -2.0999   -0.3003  +0.1200
b/Delta = 1.0; b = 3.0000 uEh; B = 6.000e-06 a.u. = 1.4103 T
  J(b=0)   M   ML   MS      full    linear  Pasch-Back   <Sz>
  1.5   +1.5  +1  +0.5     7.0035    7.0035    7.0035  +0.5000
  1.5   +0.5  +0  +0.5     3.4523    3.0012    3.0035  +0.4085
  1.5   -0.5  -1  +0.5    -0.2659   -1.0012   -0.9965  +0.2893
  1.5   -1.5  -1  -0.5    -5.0035   -5.0035   -5.0035  -0.5000
  0.5   +0.5  +1  -0.5    -1.4523   -1.0012   -1.0035  -0.4085
  0.5   -0.5  +0  -0.5    -3.7341   -2.9988   -3.0035  -0.2893
b/Delta = 10.0; b = 30.0000 uEh; B = 6.000e-05 a.u. = 14.1031 T
  J(b=0)   M   ML   MS      full    linear  Pasch-Back   <Sz>
  1.5   +1.5  +1  +0.5    61.0348   61.0348   61.0348  +0.5000
  1.5   +0.5  +0  +0.5    30.0990   21.0116   30.0348  +0.4979
  1.5   -0.5  -1  +0.5    -0.8966  -19.0116   -0.9652  +0.4976
  1.5   -1.5  -1  -0.5   -59.0348  -59.0348  -59.0348  -0.5000
  0.5   +0.5  +1  -0.5    -1.0990    7.9884   -1.0348  -0.4979
  0.5   -0.5  +0  -0.5   -30.1034  -11.9884  -30.0348  -0.4976
Block M=-1/2 at b=Delta, basis |0,-1/2>, |-1,+1/2>:
  diagonal -3.0035, -0.9965; coupling 1.4142 uEh
  mean -2.0000; R 3.4681; roots -3.7341, -0.2659 uEh
Quadratic shift formula at b/Delta=0.1: 0.00670 uEh
  full minus linear, J=3/2, M=+0.5: 0.00647 uEh
  full minus linear, J=3/2, M=-0.5: 0.00691 uEh
Paschen-Back correction formula at b/Delta=10: 0.06651 uEh
  full minus Paschen-Back, upper root, M=+0.5: 0.06424 uEh
  full minus Paschen-Back, upper root, M=-0.5: 0.06864 uEh
Smallest M=-1/2 gap = 2.8284 uEh at b = 0.9977 uEh, B = 0.4690 T
M=-3/2 crosses lower M=+0.5 root at b = 1.3331 uEh, B = 0.6267 T
M=-3/2 crosses lower M=-0.5 root at b = 1.9988 uEh, B = 0.9397 T
Diamagnetic bound B^2<r^2>/8, <r^2>=30 bohr^2, b/Delta=10: 0.0135 uEh
verified
```
